# Binding threshold of a single trap site in a cubic band: test program

```python
"""
Result under test: on a simple-cubic lattice with nearest-neighbour hopping -t,
one site lowered by U binds a state below the band only if U > Uc = 2 t / W,
W = (1/pi^3) * integral over [0,pi]^3 of 1/(3 - cos x - cos y - cos z).

Symbols (these three take t as the unit of energy):
  x      binding energy below the band bottom, E = -6 - x
  green  site Green function g(x) = average over k of 1/(6 - 2 sum cos k + x)
  u      depth of the attractive site
Open-edged finite clusters supply the independent check in real space.
"""
import numpy as np
import mpmath as mp
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import i0e
from scipy.sparse.linalg import eigsh, cg


def laplace_integral(x, power=0):
    """Integral over s of s^power exp(-x s) [exp(-2s) I0(2s)]^3."""
    def f(s):
        return s**power * np.exp(-x * s) * i0e(2 * s)**3
    near = quad(f, 0, 1, epsabs=1e-12, epsrel=1e-11)[0]
    far = quad(lambda v: f(v**-2) * 2 / v**3, 0, 1,
               epsabs=1e-12, epsrel=1e-10, limit=400)[0]
    return near + far


def green(x):
    return laplace_integral(x)


def binding(u):
    return brentq(lambda x: green(x) - 1 / u, 1e-9, u, xtol=1e-13)


def cluster(side):
    """Open cubic cluster: Hamiltonian, centre index, its six neighbours."""
    chain = sp.diags([-np.ones(side - 1)] * 2, [-1, 1])
    one = sp.identity(side)
    h = (sp.kron(sp.kron(chain, one), one)
         + sp.kron(sp.kron(one, chain), one)
         + sp.kron(sp.kron(one, one), chain)).tocsr()
    c = (side**3 - 1) // 2
    near = [c + d for d in (1, -1, side, -side, side**2, -side**2)]
    return h, c, near


def lowest(h, site_energy):
    n = h.shape[0]
    val, vec = eigsh((h + sp.diags(site_energy)).tocsr(), k=1, which='SA',
                     v0=np.ones(n), ncv=60, tol=1e-9)
    return val[0], vec[:, 0]


# ---- Watson integral: Bessel form, split form, Gamma-function form
watson = 2 * green(0.0)
cut = 20.0
part = quad(lambda s: i0e(s)**3, 0, cut, epsabs=1e-12, limit=200)[0]
tail = (2 * np.pi)**-1.5 * (2 * cut**-0.5 + cut**-1.5 / 4
                            + 33 / 320 * cut**-2.5)
gam = mp.mpf(1)
for j in (1, 5, 7, 11):
    gam *= mp.gamma(mp.mpf(j) / 24)
watson_gamma = float(mp.sqrt(6) / (96 * mp.pi**3) * gam)
assert abs(watson - watson_gamma) < 1e-8
assert abs(part + tail - watson_gamma) < 1e-6  # next tail term is about 1e-7
uc = 2 / watson

# ---- threshold from real space: open boxes, solve (H0 + 6) psi = delta
widths = np.array([16, 32, 48])
g_box, norm_box = [], []
for width in widths:
    h, c, _ = cluster(width - 1)
    rhs = np.zeros(h.shape[0])
    rhs[c] = 1
    psi, info = cg((h + 6 * sp.identity(h.shape[0])).tocsr(), rhs)
    assert info == 0
    g_box.append(psi[c])
    norm_box.append(np.sum(psi**2) / psi[c]**2)
uc_box = 1 / np.array(g_box)
fit = np.column_stack([np.ones(3), 1 / widths, 1.0 / widths**3])
uc_extrap = 1 / np.linalg.solve(fit, np.array(g_box))[0]
assert np.all(uc_box > uc) and np.all(np.diff(uc_box) < 0)
assert abs(uc_extrap - uc) < 5e-4  # remaining finite-size error
slopes = np.diff(norm_box) / np.diff(widths)
assert slopes[0] > 0 and abs(slopes[1] / slopes[0] - 1) < 0.05

# ---- diagonalization on both sides of the threshold
h25, c25, _ = cluster(25)
edge = {}
for u in (3.9, 4.2):
    well = np.zeros(25**3)
    well[c25] = -u
    edge[u] = lowest(h25, well)[0] + 6
assert edge[3.9] > 1e-6 and edge[4.2] < -1e-6

# ---- law just above threshold


def near_law(u):
    return (4 * np.pi * (1 / uc - 1 / u))**2


assert abs(near_law(1.04 * uc) / binding(1.04 * uc) - 1) < 0.10
assert abs(near_law(1.0025 * uc) / binding(1.0025 * uc) - 1) < 0.01

# ---- worked example: rough low-k film parameters
a_nm, mass, eps_static, eps_optical = 0.36, 0.5, 2.7, 2.0
field_MVcm, temp_K, attempt = 1.0, 378.0, 1e13
shallow_eV, deep_eV = 2.0, 4.0
t_eV = const.hbar**2 / (2 * mass * const.m_e * (a_nm * 1e-9)**2) / const.e
u = deep_eV / t_eV
x = binding(u)
eb_eV = x * t_eV
weight = 1 / (u**2 * laplace_integral(x, 1))
assert shallow_eV / t_eV < uc < u

k = 2 * np.pi * (np.arange(64) + 0.5) / 64
ck = np.cos(k)
band = 6 - 2 * (ck[:, None, None] + ck[None, :, None] + ck[None, None, :])
assert abs(np.mean(1 / (band + x)) - green(x)) < 1e-8

h21, c21, near21 = cluster(21)
well = np.zeros(21**3)
well[c21] = -u
e_box, v_box = lowest(h21, well)
assert abs(-6 - e_box - x) < 1e-5
assert abs(v_box[c21]**2 - weight) < 1e-5

# ---- neglected: well spills onto neighbours; bonds of the site are weaker
spill, bond = 0.1, 0.9


def depth_with_spill(y):
    g = green(y)
    g1 = ((6 + y) * g - 1) / 6
    off = np.sqrt(6 * spill) * g1
    m = np.array([[g, off], [off, spill * (6 + y) * g1]])
    return 1 / np.linalg.eigvalsh(m)[-1]


def depth_with_bond(y):
    return 6 + y - bond**2 * (6 + y - 1 / green(y))


well_spill = well.copy()
well_spill[near21] = -spill * u
x_spill = -6 - lowest(h21, well_spill)[0]
assert abs(depth_with_spill(x_spill) - u) < 1e-4
rows = [c21] * 6 + near21
cols = near21 + [c21] * 6
change = sp.coo_matrix((np.full(12, 1 - bond), (rows, cols)), shape=h21.shape)
x_bond = -6 - lowest((h21 + change).tocsr(), well)[0]
assert abs(depth_with_bond(x_bond) - u) < 1e-4

# ---- neglected: site disorder, sampled on small clusters
sigma_eV, samples = 0.3, 8
h15, c15, _ = cluster(15)
rng = np.random.default_rng(7)


def gap_below_edge(noise):
    noise = noise.copy()
    noise[c15] = 0
    free = lowest(h15, noise)[0]
    noise[c15] = -u
    return (free - lowest(h15, noise)[0]) * t_eV


clean_gap = gap_below_edge(np.zeros(15**3))
gaps = [gap_below_edge(rng.normal(0, sigma_eV / t_eV, 15**3))
        for _ in range(samples)]

# ---- neglected: tunnelling in the field, thermal escape, polarization
step_eV = field_MVcm * 0.1 * a_nm  # 1 MV/cm is 0.1 V/nm
y = 1 + x / 2
exponent = 4 * t_eV / step_eV * (y * np.arccosh(y) - np.sqrt(y * y - 1))
parabolic = 4 / 3 * x**1.5 * t_eV / step_eV


def chain_decay(f):
    """2 ln(amplitude ratio) across the barrier, by direct recursion."""
    n = int(x / f)
    outer, inner = 1.0, 1.0
    for site in range(n, 0, -1):
        outer, inner = inner, (2 + x - f * site) * inner - outer
    return 2 * np.log(inner)


f = step_eV / t_eV
# halving the field doubles the exponent; the prefactors nearly cancel
assert abs(chain_decay(f / 2) - chain_decay(f) - exponent) < 1.2
kt_eV = const.k * temp_K / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0 * a_nm * 1e-9)
relax_eV = coulomb * (1 / eps_optical - 1 / eps_static)  # radius a/2

print(f"Watson integral W, Bessel form: {watson:.8f}")
print(f"Watson integral W, Gamma form: {watson_gamma:.8f}")
print(f"part of W from s = 0 to {cut:.0f}: {part:.7f}")
print(f"asymptotic tail of W beyond s = {cut:.0f}: {tail:.7f}")
print(f"g(0): {green(0.0):.6f} /t")
print(f"threshold depth Uc: {uc:.6f} t")
print(f"Uc over bandwidth: {uc / 12:.4f}")
for width, value, norm in zip(widths, uc_box, norm_box):
    print(f"box width {width} a: threshold {value:.4f} t, "
          f"norm^2/site^2 {norm:.3f}")
print(f"box threshold extrapolated: {uc_extrap:.5f} t")
for depth, value in edge.items():
    print(f"25^3 cluster, U = {depth} t: E0 + 6t = {value:.5f} t")
for depth in (4.0, 4.5, 5.0, 6.0, 8.0):
    print(f"U = {depth} t: Eb = {binding(depth):.5f} t, "
          f"near-threshold law {near_law(depth):.5f} t")
print(f"lattice spacing a: {a_nm} nm")
print(f"effective mass: {mass} electron masses")
print(f"hopping t: {t_eV:.4f} eV")
print(f"bandwidth 12 t: {12 * t_eV:.2f} eV")
print(f"threshold depth Uc: {uc * t_eV:.3f} eV")
print(f"shallow well: {shallow_eV} eV = {shallow_eV / t_eV:.3f} t")
print(f"deep well: {deep_eV} eV = {u:.3f} t")
print(f"deep well binding Eb: {eb_eV:.4f} eV = {x:.4f} t")
print(f"deep well, 21^3 cluster Eb: {(-6 - e_box) * t_eV:.4f} eV")
print(f"deep well site weight: {weight:.4f}")
print(f"spill {spill}: Uc = {depth_with_spill(0.0) * t_eV:.3f} eV, "
      f"Eb = {x_spill * t_eV:.3f} eV")
print(f"bond factor {bond}: Uc = {depth_with_bond(0.0) * t_eV:.3f} eV, "
      f"Eb = {x_bond * t_eV:.3f} eV")
print(f"15^3 cluster, clean: level below cluster band edge {clean_gap:.3f} eV")
print(f"site disorder {sigma_eV} eV rms, {samples} samples: mean "
      f"{np.mean(gaps):.3f} eV, spread {np.std(gaps, ddof=1):.3f} eV")
print(f"field: {field_MVcm} MV/cm, drop per spacing {step_eV:.4f} eV")
print(f"tunnelling exponent, lattice: {exponent:.2f}")
print(f"tunnelling exponent, parabolic: {parabolic:.2f}")
print(f"attempt rate (rough): {attempt:.0e} /s")
print(f"tunnelling escape time: {np.exp(exponent) / attempt:.1e} s")
print(f"temperature: {temp_K:.0f} K, kT = {kt_eV:.4f} eV")
print(f"field-free thermal escape: {np.exp(eb_eV / kt_eV) / attempt:.1e} s")
print(f"permittivity: static {eps_static}, optical {eps_optical}")
print(f"dielectric relaxation energy, charge all on site: {relax_eV:.2f} eV")
print(f"Coulomb energy at a, charged trap: {coulomb / eps_static:.2f} eV")
print("no test failed")
```

It prints:

```
Watson integral W, Bessel form: 0.50546202
Watson integral W, Gamma form: 0.50546202
part of W from s = 0 to 20: 0.4768855
asymptotic tail of W beyond s = 20: 0.0285763
g(0): 0.252731 /t
threshold depth Uc: 3.956776 t
Uc over bandwidth: 0.3297
box width 16 a: threshold 4.0982 t, norm^2/site^2 4.267
box width 32 a: threshold 4.0261 t, norm^2/site^2 8.077
box width 48 a: threshold 4.0027 t, norm^2/site^2 11.888
box threshold extrapolated: 3.95678 t
25^3 cluster, U = 3.9 t: E0 + 6t = 0.01624 t
25^3 cluster, U = 4.2 t: E0 + 6t = -0.03166 t
U = 4.0 t: Eb = 0.00117 t, near-threshold law 0.00118 t
U = 4.5 t: Eb = 0.13611 t, near-threshold law 0.14698 t
U = 5.0 t: Eb = 0.40079 t, near-threshold law 0.43909 t
U = 6.0 t: Eb = 1.10392 t, near-threshold law 1.16968 t
U = 8.0 t: Eb = 2.78962 t, near-threshold law 2.57639 t
lattice spacing a: 0.36 nm
effective mass: 0.5 electron masses
hopping t: 0.5880 eV
bandwidth 12 t: 7.06 eV
threshold depth Uc: 2.326 eV
shallow well: 2.0 eV = 3.402 t
deep well: 4.0 eV = 6.803 t
deep well binding Eb: 1.0306 eV = 1.7528 t
deep well, 21^3 cluster Eb: 1.0306 eV
deep well site weight: 0.8370
spill 0.1: Uc = 2.155 eV, Eb = 1.085 eV
bond factor 0.9: Uc = 2.555 eV, Eb = 0.939 eV
15^3 cluster, clean: level below cluster band edge 1.098 eV
site disorder 0.3 eV rms, 8 samples: mean 1.060 eV, spread 0.013 eV
field: 1.0 MV/cm, drop per spacing 0.0360 eV
tunnelling exponent, lattice: 48.58
tunnelling exponent, parabolic: 50.53
attempt rate (rough): 1e+13 /s
tunnelling escape time: 1.3e+08 s
temperature: 378 K, kT = 0.0326 eV
field-free thermal escape: 5.5e+00 s
permittivity: static 2.7, optical 2.0
dielectric relaxation energy, charge all on site: 0.52 eV
Coulomb energy at a, charged trap: 1.48 eV
no test failed
```
